# Polarisation Fields in Periodic Nitride Well-Barrier Stacks with Unequal Permittivities, part 1

(Sections cited here and not found follow in the second part.)

## Part I. The field in an ideal periodic stack

### What symmetry and dimensions fix

A stack repeats two layers along the growth axis: a well of thickness $L_w$ and permittivity $\varepsilon_w$, and a barrier of thickness $L_b$ and permittivity $\varepsilon_b$. Each has a polarisation along the axis, $P_w$ or $P_b$, which is present without any electric field. We seek the fields $F_w$ and $F_b$ that result.

The layers are taken as uniform and very wide in the plane. The charge density then depends on $z$ alone, and a rotation about $z$ leaves it unchanged. An in-plane field would select a direction that the charges do not supply, so the field lies along $z$.

Now add the same constant to $P_w$ and $P_b$. Bound charge comes from a change of polarisation with position, so the interior charges stay the same. If the average field is also held at zero, the fields cannot change. They depend on the two polarisations through

$$
\Delta P=P_b-P_w .
$$

The dielectric response is taken as linear, so doubling $\Delta P$ doubles the fields. Polarisation divided by permittivity has the dimension of field, and the remaining quantities can enter through ratios. Hence

$$
F_w=\frac{\Delta P}{\varepsilon_w}\,
g\!\left(\frac{L_b}{L_w},\frac{\varepsilon_b}{\varepsilon_w}\right).
$$

Multiplying both thicknesses by the same number does not alter the fields, though it multiplies the potential drops. The function $g$ follows from Gauss's law and the condition of zero average field.

### Conventions and the meaning of the polarisation

The positive $z$ direction is the crystal direction $[0001]$, and all fields and polarisations are signed components along it. The electrostatic potential $\phi$ obeys $F=-d\phi/dz$. The elementary charge is $e>0$. The period is $L=L_w+L_b$.

In each layer the electric displacement is

$$
D=\varepsilon F+P .
$$

Here $P$ is the polarisation at zero field. It contains the spontaneous part and the part produced by the strain of the layer. The permittivity $\varepsilon=\varepsilon_0\kappa$ contains the vacuum term and the response of electrons and ions to a static field along $z$. The strain-induced part of $P$ must therefore not be counted again in $\varepsilon$.

The polarisation of a crystal needs a reference. The two values used here share one reference, chosen so that $\Delta P$ is the bound charge per actual interface area at zero field. This is the quantity that fixes the electrostatics.

To find its sign, consider the lower face of a well, with barrier material below and well material above. The bound charge density is $-dP/dz$. Integrated across the face, it gives

$$
-\int\frac{dP}{dz}\,dz=-(P_w-P_b)=\Delta P .
$$

The upper face carries $-\Delta P$. If $\Delta P$ is negative, the lower face is negative and the upper face positive. The field in the well then points downwards, so $F_w<0$.

### The interface condition

Place a flat box across the lower face of the well. Gauss's law says that the displacement above minus the displacement below equals the free charge per area inside the box. With no free charge,

$$
\varepsilon_wF_w+P_w=\varepsilon_bF_b+P_b .
$$

Subtract $P_w$ and $\varepsilon_bF_b$ from both sides:

$$
\varepsilon_wF_w-\varepsilon_bF_b=\Delta P. \tag{1}
$$

The upper face gives the same equation. In the absence of free charge inside a layer, $D$ is constant there. Since $P$ and $\varepsilon$ are also constant there, so is the field.

Equation (1) is one relation between two unknowns. It leaves the value of $D$ open, because charges outside the stack can add a uniform displacement. A periodic charge density therefore does not by itself make the potential periodic. A second condition is needed.

### Why the average field can be close to zero

Suppose first that the stack lies between thick regions of barrier material that are free of field and that no free charge has gathered at its ends. Continuity of $D$ then gives $F_b=0$ in every barrier, and (1) gives $F_w=\Delta P/\varepsilon_w$. Each well adds a potential drop of magnitude

$$
U_{\rm open}=\frac{|\Delta P|L_w}{\varepsilon_w}, \tag{2}
$$

and all these drops have the same sign. Their sum grows with the number of wells. When it becomes comparable with the gap divided by $e$, valence states near one end reach the energy of conduction states near the other. Electrons can then lower their energy by moving between the ends. The charge they leave and bring opposes the total drop.

This argument bounds the end-to-end voltage on the scale of the gap if the stack can reach electronic equilibrium. It needs a route for the charge, such as thermal generation during growth, illumination or contacts. Band offsets and confinement energies alter the precise threshold.

Let $V$ be the potential at the bottom of an $N$-period stack minus that at its top. The average field is

$$
F_0=\frac{V}{NL}. \tag{3}
$$

If $V$ stays bounded while $N$ grows, $F_0$ falls as $1/N$. Zero average field is thus the long-stack limit. It also holds in a short stack if $V=0$. Here $V$ is the electrostatic potential difference across the stack itself, not the applied bias. Joining two contacts equalises their Fermi levels, and the charged layers at the contacts take up some voltage, so zero bias does not in general give $V=0$.

### Solving for the two fields

The integral of the field over one period is $L_wF_w+L_bF_b$. For zero average field,

$$
L_wF_w+L_bF_b=0 .
$$

Division by $L_b$ gives

$$
F_b=-\frac{L_w}{L_b}F_w. \tag{4}
$$

Insert (4) in (1). The two minus signs combine:

$$
\varepsilon_wF_w+\varepsilon_b\frac{L_w}{L_b}F_w=\Delta P .
$$

Multiply by $L_b$ and collect the factor $F_w$:

$$
F_w(\varepsilon_wL_b+\varepsilon_bL_w)=\Delta P\,L_b .
$$

With the abbreviation

$$
S=\varepsilon_wL_b+\varepsilon_bL_w,
$$

the fields are

$$
\boxed{F_w=\frac{(P_b-P_w)L_b}{S},\qquad
F_b=-\frac{(P_b-P_w)L_w}{S}.} \tag{5}
$$

The second result follows when the first is put into (4), where $L_b$ cancels. Each permittivity in $S$ is multiplied by the thickness of the other layer. In the dimensional form above,

$$
g=\left(1+\frac{\varepsilon_b}{\varepsilon_w}\frac{L_w}{L_b}\right)^{-1}.
$$

### The crossed thicknesses as two capacitors

Multiply $F_w$ in (5) by $L_w$, then divide numerator and denominator by $L_wL_b$:

$$
F_wL_w=\frac{\Delta P}{\varepsilon_w/L_w+\varepsilon_b/L_b}. \tag{6}
$$

The terms in the denominator are capacitances per area. In a periodic potential, all lower well faces have one potential and all upper well faces another. The charge $\Delta P$ on a lower face faces the opposite charge across the well on one side and across the barrier on the other. The two layers therefore act as capacitors in parallel, and their capacitances add.

This explains the crossed products. A thin barrier has a large capacitance and holds down the voltage across the well. A larger barrier permittivity does the same.

### Charges at the ends

The charge that restores periodicity can be calculated. Let a free sheet $\sigma$ lie at the bottom of the stack and $-\sigma$ at its top, with field-free barrier material outside. Between the sheets the displacement rises by $\sigma$ above the value it had with field-free barriers. The fields become

$$
F_b=\frac{\sigma}{\varepsilon_b},\qquad
F_w=\frac{\Delta P+\sigma}{\varepsilon_w}.
$$

Zero average field requires

$$
\frac{L_w(\Delta P+\sigma)}{\varepsilon_w}
+\frac{L_b\sigma}{\varepsilon_b}=0 .
$$

Multiply by $\varepsilon_w\varepsilon_b$:

$$
\varepsilon_bL_w\Delta P+\sigma(\varepsilon_bL_w+\varepsilon_wL_b)=0 .
$$

Therefore

$$
\sigma=-\frac{\varepsilon_bL_w\Delta P}{S}=\varepsilon_bF_b. \tag{7}
$$

For a stack of whole periods at zero average field, the end charge depends on the layers within one period and not on $N$. An incomplete last period or a remaining end voltage adds a correction that falls as $1/N$. One pair of sheets changes the field throughout the stack.

### A non-zero average field

For a general $F_0$, the integral over one period is

$$
L_wF_w+L_bF_b=F_0L .
$$

Solve for the barrier field:

$$
F_b=\frac{F_0L-L_wF_w}{L_b}.
$$

Put this in (1) and multiply by $L_b$:

$$
\varepsilon_wL_bF_w-\varepsilon_bF_0L+\varepsilon_bL_wF_w
=\Delta P\,L_b .
$$

Move the $F_0$ term to the right and divide by $S$:

$$
F_w=\frac{\Delta P\,L_b+\varepsilon_bF_0L}{S}. \tag{8}
$$

To obtain the barrier field, insert (8) in the expression for $F_b$:

$$
L_bF_b=\frac{F_0L(S-\varepsilon_bL_w)-L_wL_b\Delta P}{S}.
$$

Since $S-\varepsilon_bL_w=\varepsilon_wL_b$, division by $L_b$ gives

$$
F_b=\frac{-\Delta P\,L_w+\varepsilon_wF_0L}{S}. \tag{9}
$$

The average field is shared unequally. Its contribution to each layer is proportional to the permittivity of the other layer, because the added displacement is common to both.

A field $F_0$ of the same sign as $\Delta P$ strengthens the well field. One of opposite sign weakens it at first; a large enough one reverses it. The well is flat when the numerator of (8) vanishes:

$$
F_0=-\frac{\Delta P\,L_b}{\varepsilon_bL}. \tag{10}
$$

### Limits and sensitivity

Let the barriers become much thicker than the wells at fixed permittivities. Then $S$ approaches $\varepsilon_wL_b$ and

$$
F_w\to\frac{\Delta P}{\varepsilon_w},\qquad F_b\to0 .
$$

This is the field of an isolated well between field-free barriers. If the barriers instead become much thinner than the wells, $S$ approaches $\varepsilon_bL_w$. The well field tends to zero and $F_b\to-\Delta P/\varepsilon_b$. A large permittivity ratio at fixed thicknesses does not make one field negligible beside the other, because (4) fixes the ratio of the two fields by the thicknesses alone.

For equal permittivities $\varepsilon$, $S=\varepsilon L$ and

$$
F_w=\frac{\Delta P}{\varepsilon}\frac{L_b}{L}.
$$

To see how an error in $\varepsilon_w$ enters, take the logarithm of the magnitude in (5):

$$
\ln|F_w|=\ln(|\Delta P|L_b)-\ln S .
$$

At fixed thicknesses, $\Delta P$ and $\varepsilon_b$, the derivative of $S$ with respect to $\varepsilon_w$ is $L_b$. Thus

$$
\frac{\partial\ln|F_w|}{\partial\ln\varepsilon_w}
=-\frac{\varepsilon_wL_b}{S},\qquad
\frac{\partial\ln|F_w|}{\partial\ln\varepsilon_b}
=-\frac{\varepsilon_bL_w}{S}. \tag{11}
$$

The second derivative is found in the same way, with $\partial S/\partial\varepsilon_b=L_w$. The two sum to $-1$: multiplying both permittivities by one factor divides the field by that factor. When barriers are thicker than wells and the permittivities are similar, the well permittivity matters more.

### When a periodic solution is not enough

Equation (5) describes a stack without free charge. The potential swing it predicts is $U=|F_w|L_w$. At low temperature, no charge transfers within the periodic potential if this swing leaves the conduction-band minimum above the valence-band maximum throughout the period. If $E_g$ is the well gap and the well has the lower conduction edge and the higher valence edge, the two edges approach by at most $eU$. A sufficient condition is therefore

$$
eU<E_g .
$$

It is not a sharp threshold. Confinement raises the lowest electron level above the conduction edge and lowers the highest valence level below the valence edge, so transfer between opposite faces of the same well needs a larger swing. Once electrons do transfer, their charge must enter (1). Even when the condition holds, doping and optical excitation can introduce free charge. So can thermal excitation, which matters most in wide wells close to the threshold.

## Part II. Real profiles, free charge and luminescence

### Symbols and results carried over

The well and barrier have thicknesses $L_w,L_b$, permittivities $\varepsilon_w,\varepsilon_b$ and zero-field polarisations $P_w,P_b$ along $+z=[0001]$. The period is $L=L_w+L_b$, and $\Delta P=P_b-P_w$. With $S=\varepsilon_wL_b+\varepsilon_bL_w$ and zero average field,

$$
F_w=\frac{\Delta P\,L_b}{S},\qquad F_b=-\frac{L_w}{L_b}F_w .
$$

An average field $F_0$ adds $\varepsilon_bF_0L/S$ to $F_w$. The end charge that restores a periodic potential beside field-free barrier material is $\varepsilon_bF_b$ at the bottom and its negative at the top.

### The worked example

The model has twenty periods, with $L_w=3$ nm and $L_b=10$ nm. The relative permittivities are 11 and 10, and $\Delta P=-2.2\ \mu\mathrm{C/cm^2}=-0.022\ \mathrm{C/m^2}$. These are round values in the rough regime of an InGaN/GaN luminescence stack.

The crossed sum is

$$
\frac{S}{\varepsilon_0}=11(10)+10(3)=140\ \mathrm{nm}.
$$

In the ratio $L_b/(S/\varepsilon_0)$ the nanometres cancel, so

$$
F_w=\frac{-0.022}{8.854\times10^{-12}}\frac{10}{140}\ \mathrm{V/m}
=-1.775\ \mathrm{MV/cm}.
$$

This is $-0.1775$ V/nm. The barrier field is $+0.532$ MV/cm, and the drop across a well is $0.1775(3)=0.532$ V. The equal digits of the last two numbers reflect the 10 nm barrier thickness: 1 MV/cm across 10 nm is 1 V.

With thick barriers the well field would be $-2.259$ MV/cm. If the barrier permittivity were used for both layers, it would be $-1.911$ MV/cm, which is 7.7% larger in magnitude than the result with unequal permittivities. The sensitivity to $\varepsilon_w$ is $-110/140=-0.786$.

With field-free barriers, the drop per well would be 0.678 V. For a rough well gap of 2.9 eV, $2.9/0.678=4.3$ wells would bring the sum to the gap scale. The end charge needed for zero average field is $0.471\ \mu\mathrm{C/cm^2}$ in magnitude, or $2.94\times10^{12}$ carriers per cm$^2$.

Gauss's law and the average field fix the fields in both layers of an ideal stack, and in the worked example the well field is $-1.775$ MV/cm at zero average field. It remains to test the formula independently, to treat graded profiles, end voltages, free charge and field-induced strain, and to find the effect on the luminescence.
